Precursor decay in channel flow over one wall of finite reactivity, part 2

A gas carrying a dilute precursor flows steadily along x between two plates, with the same velocity u at every y. The plate at y = 0 is inert, and the plate at y = H consumes precursor with wall reaction velocity k. The precursor has number density c(x,y) and diffusivity D. Without diffusion along the stream or reactions in the gas,

u ∂c/∂x = D ∂²c/∂y²

−D ∂c/∂y = k c at y = H

∂c/∂y = 0 at y = 0.

Let η = y/H and Da = kH/D. The modes are cos(β_nη), where the β_n are the positive roots of β tan β = Da. For a uniform inlet of density c₀,

c = c₀ Σ A_n cos(β_nη) exp[−β_n² D x/(u H²)]

A_n = 2 sin β_n/(β_n + sin β_n cos β_n).

The first mode takes over on the scale of the entrance length

ℓ = u H²/[D(β₂² − β₁²)].

The density then decays as exp(−λx). With β the smallest root, c_w the wall density and c̄ the mean across the channel,

λ = β² D/(u H²)

λ = k c_w/(u H c̄)

dβ²/dDa = 2β²/(Da + Da² + β²).

The decay length 1/λ is the sum of a reaction part and a diffusion part:

1/β² = 1/Da + S

1/λ = uH/k + S uH²/D.

Here S rises from 1/3 for a slow wall to 4/π² for a fast one.

The example has H = 1 cm, u = 100 cm/s, D = 10 cm²/s and k = 20 cm/s, so that Da = 2, β² = 1.15966, S = 0.36232, λ = 0.11597 cm⁻¹ and 1/λ = 8.623 cm. Numerical integration in x gave this same λ for a uniform inlet and for one with all its precursor in the fifth of the channel next to the inert plate.

Q: Where does a number like 1/3 come from physically?

A: From the density drop across the gas. Let q = k c_w be the flux into the wall. The channel balance gives 1/λ = uHc̄/q. Split c̄ into c_w and c̄ − c_w. The first part gives uH/k. The second gives uH(c̄ − c_w)/q, so

S = D(c̄ − c_w)/(qH).

When the wall is slow, c is nearly uniform across the channel, and every layer loses precursor at nearly the same rate. The flux towards the wall then grows linearly, as qy/H. Integrating −D ∂c/∂y = qy/H gives

c = c(y=0) − q y²/(2DH).

The mean of y² is H²/3, and its wall value is H². Therefore

c̄ − c_w = q(H² − H²/3)/(2DH) = qH/(3D),

which is S = 1/3. With a fast wall the profile becomes a quarter of a cosine wave, and S rises to 4/π².

Q: So there are two regimes?

A: There are two limits with a gradual passage between them. For Da much below one, the reaction part dominates and

λ → k/(uH).

The diffusivity has dropped out. For Da much above one, β approaches π/2 and

λ → π²D/(4uH²).

Here k has dropped out. For the numbers above, the two limiting formulas give 0.2000 and 0.2467 cm⁻¹, while λ is 0.11597 cm⁻¹. Neither would do at Da = 2, because the two resistances are comparable.

The logarithmic sensitivity to k, with u, H and D held fixed, makes this precise. The derivative of β² found earlier, multiplied by Da/β², gives

s = d ln λ/d ln k = 2Da/(Da + Da² + β²).

At Da = 2,

s = 4/(2 + 4 + 1.15966) = 0.559.

Raising k by one percent raises λ by about 0.56 percent. If D is varied instead, with k, u and H fixed, λ changes through its factor D and through Da, which is proportional to 1/D. The sensitivity to D is therefore 1 − s = 0.441.

Q: You still owe me the diffusion along the stream.

A: Restore D ∂²c/∂x², and add a first-order loss g c in the gas, since it costs no extra work:

u ∂c/∂x = D ∂²c/∂x² + D ∂²c/∂y² − g c.

The wall conditions are unchanged, so the profile is still cos(βη) with the same β. Insert cos(βη) exp(−λx). One x derivative gives −λ, two give λ², and two y derivatives give −β²/H²:

−uλ = Dλ² − Dβ²/H² − g.

Rearranged, this is

Dλ² + uλ = Dβ²/H² + g.

The product of the two roots is negative, so one root is positive and one negative. The negative one describes a density that grows downstream. It is excited by the outlet, and it is absent in a long channel away from its end. The positive root is

λ = {−u + √[u² + 4D(Dβ²/H² + g)]}/(2D).

Q: And when may I use the simple formula?

A: Set g = 0, and let Pe = uH/D and ε = β²/Pe². The simple rate is λ₀ = β²D/(uH²) = uε/D, and the positive root becomes

λ/λ₀ = [√(1 + 4ε) − 1]/(2ε) = 2/[1 + √(1 + 4ε)].

The second form follows on multiplying numerator and denominator by √(1 + 4ε) + 1. The ratio is below one, so diffusion along the stream slows the decay. For small ε it is 1 − ε to leading order, and the condition is β much smaller than Pe. Here Pe = 10 and ε = 0.0116. The full root lies 1.13 percent below λ₀.

The higher modes have larger β_n, so the neglect is worse near the inlet and can change the amplitude of the surviving mode. The final rate follows from the quadratic equation.

I also solved the two-dimensional equation numerically, with c fixed at the inlet and zero gradient at an outlet 12 cm away. H, D and k were as before. The cases were u = 100 cm/s with g = 0, u = 20 cm/s with g = 0, and u = 20 cm/s with g = 5 s⁻¹. In each, the decay rate of the mean density between 7 and 9 cm agreed with the positive root to within 0.05 percent.

Q: Now apply it. Why choose GaN, when GaN growth at high temperature is usually limited by transport?

A: For that reason I take the thin nucleation layer grown at low temperature, where a finite wall reactivity is relevant. Let trimethylgallium be carried in a hydrogen-rich gas at 100 Torr, over a susceptor at 800 K and under a ceiling at 400 K. These are rough typical conditions. H, u, D and k keep their round values, with D and the gas density referred to the mean temperature of 600 K.

An inlet mole fraction of 1.0 × 10⁻⁴ gives a precursor density c₀ = 1.609 × 10²⁰ m⁻³. Each gallium atom that reacts adds about 0.023 nm³ of GaN, or 2.3 × 10⁻²⁹ m³. If diffusion along the stream is neglected, the wall at the leading edge sees the full inlet density, and the film grows at

0.20 m/s × 1.609 × 10²⁰ m⁻³ × 2.3 × 10⁻²⁹ m³ = 7.4 × 10⁻¹⁰ m/s,

which is about 44 nm/min.

Q: And farther along?

A: For a uniform inlet the isothermal series, which also neglects diffusion along the stream, gives

x = 1 cm: 25 nm/min
x = 2 cm: 20 nm/min
x = 5 cm: 14 nm/min
x = 10 cm: 7.8 nm/min
x = 15 cm: 4.4 nm/min.

The drop over the first centimetre is much steeper than exp(−λx), because the gas next to the wall is depleted first. The first mode alone underestimates the growth rate by 10.1 percent at 1 cm, 3.2 percent at 2 cm and 0.09 percent at 5 cm, relative to the series.

Q: Why is it an underestimate each time?

A: At the wall, mode n contributes A_n cos β_n. Use tan β_n = Da/β_n in

sin β_n cos β_n = tan β_n/(1 + tan²β_n) = Da β_n/(β_n² + Da²).

Then

A_n cos β_n = 2 sin β_n cos β_n/(β_n + sin β_n cos β_n)

= 2Da/(Da + Da² + β_n²).

This is positive for every n, so for a uniform inlet each omitted mode would have added to the growth.

Q: Your gas slips along the plates at full speed, and it has one temperature between plates that differ by 400 K. How much of the result survives?

A: The flow profile matters little for the final decay rate. With a rough hydrogen viscosity, the Reynolds number is 3.8, and viscosity reshapes the flow within less than a centimetre (the scaling estimate Re·H/π² gives 0.4 cm, and full development takes about 0.7 cm). A parabolic profile with the same mean velocity is thus more realistic over most of the susceptor. It lowers λ by 2.9 percent. The growth rate near the inlet is more sensitive, because the slow gas at the wall is depleted sooner. With the parabolic profile it is about 9 percent lower at 0.5 cm and 6 percent lower at 1 cm, and about 4 percent higher at 15 cm.

The temperature matters more. For an estimate, let T rise linearly from ceiling to susceptor, and let θ = T/(600 K). At uniform pressure the gas density varies as 1/θ. I take D to vary as θ^1.7, so their product varies as θ^0.7. Let w be the precursor mole fraction, G the molar flow profile with mean one, and α the thermal diffusion factor. The decaying profile obeys

d/dη [θ^0.7 (w′ + α w θ′/θ)] = −μ G w,

with λ = μD/(uH²). The square bracket vanishes at the ceiling and equals −(Da/θ)w at the susceptor. The total molar flow and k are held fixed.

Q: What does this do to the rate?

A: With G = 1 and α = 0, λ falls by about 13 percent relative to the isothermal model. One cause is the thinner gas at the susceptor, where 1/θ = 0.75. Lowering k by a quarter in the isothermal model, which makes Da = 1.5, would by itself reduce λ by about 16 percent. The altered diffusion across the channel changes the rest.

A positive α drives the heavy precursor towards the cold ceiling, away from the growing film. With the rough value α = 1.0, the total reduction is about 37 percent. Taking G parabolic as well makes it about 36 percent, so the separate changes do not simply add. With these choices the rate is

0.64 × 0.116 cm⁻¹ = 0.074 cm⁻¹,

and the decay length becomes about 14 cm instead of 8.6 cm.

A parabolic G is itself a simplification. In a pressure-driven flow of the heated gas, with viscosity varying as θ^0.7, the denser gas near the ceiling carries more of the molar flow. The reduction is then about 41 percent. The growth rates listed earlier are isothermal and would change too. With the temperature gradient, α = 1.0 and G = 1, the growth rate at 1 cm is about 18 nm/min instead of 25 nm/min.

Q: Then how should I read the model beside a real reactor?

A: As an estimate with a known main weakness. The pressure, temperatures, spacing and velocity lie in a typical range for a horizontal reactor, but k is an assumed value. It corresponds to a reaction probability of about 0.002 per wall collision at 800 K, and I have not derived that from surface chemistry. The assumption that moves the rate most among those computed here is the uniform temperature together with the neglect of thermal diffusion. Both the linear temperature profile and α are rough.

Ammonia is also missing. It changes the gas properties and can form adducts with the precursor. When diffusion along the stream is neglected, a gas loss g adds g/u to λ. A loss of 1.16 s⁻¹ would raise the isothermal rate by 10 percent, since 0.1 × 0.11597 cm⁻¹ × 100 cm/s = 1.16 s⁻¹. Whether the real chemistry is faster than this, the model cannot say.

Other estimates are less troubling. The length 3D/v, with v the mean thermal speed of the precursor, is about 0.001 H. It is the distance over which the heavy molecule forgets its velocity. The free path between single collisions is shorter still, about 2 × 10⁻⁴ H for hydrogen and of order 10⁻⁵ H for the precursor, so a diffusion equation is reasonable. The precursor fraction of 10⁻⁴ supports the dilute limit. The ratio of buoyancy to inertia is 0.07, and that of buoyancy to viscous forces is 0.25. These suggest a modest effect on the flow, but I have not computed its effect on λ. Side walls and wafer rotation are left out as well.

Q: Suppose I want a more even film. Does your formula tell me simply to blow faster?

A: Within the isothermal model, with diffusion along the stream neglected and H, D, k and the inlet density fixed, yes. The final rate λ is proportional to 1/u, so doubling u doubles the decay length. The entrance length doubles too, and a larger share of the precursor leaves unused. Changing the temperature is less simple, because k, D, u and the thermal diffusion flux can all change with it. The sensitivity s accounts for the change in k alone. Most of the values used here are collected in the numerical output below.

Values computed for the example and the checks

```
spacing H = 1.0 cm; velocity u = 100 cm/s
D = 10 cm2/s; wall velocity k = 20 cm/s
pressure = 100 Torr
hot, cold, mean T = 800, 400, 600 K
inlet precursor mole fraction = 1.0e-04
GaN volume per formula unit, rough = 0.023 nm3
precursor molar mass, rough = 115 g/mol
Da = 2.000; Pe = 10.00 (no unit)
beta = 1.07687; beta^2 = 1.15966 (no unit)
second root = 3.64360 (no unit)
decay rate = 0.11597 1/cm
decay length = 8.623 cm
rate marched, uniform inlet = 0.11597 1/cm
rate marched, ceiling inlet = 0.11597 1/cm
mean at 14 cm, ceiling/uniform inlet = 1.2136
slow-wall limit k/(uH) = 0.2000 1/cm
fast-wall limit = 0.2467 1/cm
resistance factor S = 0.36232 (no unit)
bounds of S = 0.33333, 0.40528 (no unit)
entrance length = 0.825 cm
d ln(rate)/d ln(k) = 0.5587 (no unit)
d ln(rate)/d ln(D) = 0.4413 (no unit)
first amplitude A1 = 1.17846 (no unit)
inlet precursor density = 1.609e+20 1/m3
growth at x = 0 cm: 44.42 nm/min
x = 1 cm: growth 24.59 nm/min, mean c/c0 0.8664
  one-mode growth error -10.132 %
x = 2 cm: growth 20.33 nm/min, mean c/c0 0.7663
  one-mode growth error -3.190 %
x = 5 cm: growth 13.91 nm/min, mean c/c0 0.5396
  one-mode growth error -0.087 %
x = 10 cm: growth 7.78 nm/min, mean c/c0 0.3022
  one-mode growth error -0.000 %
x = 15 cm: growth 4.36 nm/min, mean c/c0 0.1692
  one-mode growth error -0.000 %
axial diffusion changes rate by -1.13 %
parabolic flow: rate change -2.9 %
temperature gradient: rate change -13.0 %
gradient + thermal diffusion: rate change -37.1 %
all three together: rate change -36.4 %
thermal diffusion factor, rough = 1.0 (no unit)
D temperature exponent, rough = 1.7 (no unit)
gas loss for 10 % faster decay = 1.160 1/s
implied reaction probability = 2.08e-03
mean free path/H, estimate = 9.0e-04
hydrogen viscosity, rough = 1.4e-05 Pa s
Reynolds number = 3.82 (no unit)
viscous flow length, estimate = 0.39 cm
buoyancy/inertia = 0.065 (no unit)
buoyancy/viscosity = 0.250 (no unit)
```
